Gap Errors from the Dielectric Constant in Hybrids: Silicon and LiF

**Problem**

A dielectric-dependent hybrid replaces a fraction α = 1/ε of PBE exchange by exact exchange, where ε is the electronic dielectric constant of the solid. Take these rough inputs:

| Input | Si | LiF |
|---|---:|---:|
| PBE gap (eV) | 0.6 | 9 |
| PBE0 gap (eV) | 1.8 | 12 |
| ε | 12 | 1.9 |

(a) Find how the gap changes when ε is wrong by a small fraction δ, and when δ is not small.

(b) Estimate the gap error for a ten percent error in ε. Compare the two solids in eV and as a percentage of their gaps.

(c) Decide how far a straight line through the PBE and PBE0 gaps can be trusted.

(d) Estimate what changes if ε is recalculated from the hybrid's own gap.

**Conventions**

The geometry and the PBE correlation functional are held fixed as α varies. The gap is the difference between the lowest empty and highest occupied orbital energies of the generalized Kohn–Sham equations. The constant ε describes the response of the electrons with the nuclei clamped. Gaussian units are used, so the interaction between two electrons is e²/r.

**Solution (a): from the exchange operator to the gap error**

The exact-exchange operator acts on an orbital φ as

V_x φ(r) = −e² Σ_j φ_j(r) ∫ φ_j*(r′) φ(r′)/|r − r′| d³r′,

where j runs over occupied orbitals of the same spin. Replacing e²/r by the uniformly screened e²/(εr) multiplies this operator by 1/ε. That motivates α = 1/ε. It is an approximation, because a real solid does not screen equally at all distances.

With v_x the PBE exchange potential, the hybrid's exchange operator is

αV_x + (1 − α)v_x = v_x + α(V_x − v_x).

Let H be the full one-electron Hamiltonian and e_n the energy of a normalized orbital φ_n. Differentiating e_n = ⟨φ_n|H|φ_n⟩ gives

de_n/dα = ⟨φ_n|dH/dα|φ_n⟩ + e_n d⟨φ_n|φ_n⟩/dα.

The second term collects the derivatives of the two orbitals, using Hφ_n = e_nφ_n. It vanishes because the norm stays equal to one. The first term has two parts:

de_n/dα = ⟨φ_n|V_x − v_x|φ_n⟩ + R_n.

The first part is the explicit change of exchange. R_n is the relaxation term: the occupied orbitals change with α, and the Hartree, exchange and correlation potentials change with them. Subtracting the result for the highest occupied orbital from that for the lowest empty one gives the slope of the gap.

In a crystal the band edge may also move in k-space. At a smooth band extremum ∂e/∂k = 0, so this movement does not contribute to the slope at first order.

PBE corresponds to α = 0 and PBE0 to α = 1/4. The slope of the line through these two points is therefore

S = (E_PBE0 − E_PBE)/(1/4) = 4(E_PBE0 − E_PBE).

If the gap is linear in α, then

E(ε) = E_PBE + S/ε.

Differentiation gives dE = −(S/ε²)dε. Setting dε = εδ,

dE = −(S/ε)δ.

For a finite error, ε becomes ε(1 + δ), and

ΔE = (S/ε)[1/(1 + δ) − 1] = −(S/ε)δ/(1 + δ).

When S is positive, overestimating ε lowers the gap. Underestimating it by the same fraction raises the gap by a larger amount, because the denominator is then smaller than one.

**Solution (b): the two solids**

For silicon,

S = 4(1.8 − 0.6) eV = 4.8 eV,

S/ε = 4.8 eV/12 = 0.40 eV,

E = 0.6 eV + 0.40 eV = 1.0 eV.

A ten percent error therefore costs 0.10 × 0.40 eV = 0.04 eV at first order.

For LiF,

S = 4(12 − 9) eV = 12 eV,

S/ε = 12 eV/1.9 = 6.3 eV,

E = 9 eV + 6.3 eV = 15.3 eV.

The same fractional error now costs 0.63 eV. The ratio of the two errors separates into a slope factor and a screening factor:

(S_LiF/S_Si)(ε_Si/ε_LiF) = 2.5 × 6.3 = 15.8.

Weak screening is the larger factor. It leaves LiF with a large exact-exchange fraction, 0.53 against 0.083 in silicon, so a given fractional change of α is a much larger absolute change.

As a percentage of the gap, the comparison is different. Define the share of the gap supplied by the exchange correction,

f = (S/ε)/(E_PBE + S/ε).

Then |dE|/E = f|δ|. Silicon has f = 0.40/1.0 = 0.40, and LiF has f = 6.3/15.3 = 0.41. A ten percent error in ε changes either gap by about four percent. The wide-gap insulator is far more sensitive in eV, but not in relative terms.

| Result | Si | LiF |
|---|---:|---:|
| First-order error, 10% (eV) | 0.040 | 0.63 |
| ε too large by 10% (eV) | −0.036 | −0.57 |
| ε too small by 10% (eV) | +0.044 | +0.70 |
| First-order error / gap | 4.0% | 4.1% |

The near equality is a property of these inputs. With x = S/(εE_PBE), the share is

f = x/(1 + x).

Here x = 0.40/0.6 = 0.67 for silicon and 6.3/9 = 0.70 for LiF. The larger exchange correction in LiF is matched by its larger PBE gap.

Two limits show what f can do when S is positive. If the correction is small compared with a positive PBE gap, f tends to zero and the choice of ε matters little. If the PBE gap tends to zero, f tends to one and the gap inherits the full fractional error of ε. If PBE gives a negative gap that the hybrid opens, f exceeds one, and the relative error grows without bound as the hybrid gap closes.

A third comparison holds the absolute error in ε fixed instead of the fractional one. The relevant coefficient is then S/ε². An error of 0.1 in ε changes the LiF gap by about 0.1 × 12/1.9² = 0.33 eV, but the silicon gap by only 0.1 × 4.8/12² = 0.003 eV. The ratio is about 100.

The inputs are rough, so the ratio of 15.8 should not be read to three figures. Suppose each PBE0–PBE gap difference and each ε may be wrong by ten percent, with the PBE gaps held fixed. The ratio in eV then ranges from 10.6 to 23.6, and LiF remains far more sensitive. The ratio of the percentage errors ranges from 0.81 to 1.31, so these inputs cannot decide which solid has the larger relative error.

**Solution (c): how straight is the line?**

Silicon's α lies between the PBE and PBE0 values, so its gap is interpolated. The α of LiF is about twice the PBE0 value, so its gap is extrapolated. To see the consequence, add a quadratic term:

E(α) = E_PBE + bα + cα².

The two-point slope is S = b + c/4. The deviation from the line is therefore

E(α) − E_PBE − Sα = bα + cα² − (b + c/4)α = cα(α − 1/4).

For α = 0.083 the factor α(α − 1/4) is −0.014. For α = 0.526 it is 0.145, ten times larger in magnitude. For equal c, the line is thus much safer in silicon when the deviation is counted in eV. As a share of the gap it is not: c = 1 eV would shift the silicon gap by 1.4 percent and the LiF gap by 0.9 percent. The local slope, which controls the gap error, is

dE/dα = b + 2cα = S + c(2α − 1/4).

Two small systems allow the linearity to be tested with self-consistent PBE hybrids in the def2-SVP basis. One is a fluoride ion with its six lithium neighbours at 2.00 Å, surrounded by point charges on the other sites of a finite LiF lattice. The other is silane, SiH₄, with a bond length of 1.50 Å. They test the straight-line rule; they do not supply the crystal gaps.

| Quantity (eV) | LiF cluster | SiH₄ |
|---|---:|---:|
| Gap at α = 0 | 8.775 | 9.013 |
| Gap at α = 0.25 | 11.023 | 11.261 |
| Two-point slope | 8.99 | 8.99 |
| Unrelaxed slope | 10.02 | 8.99 |
| Direct gap at α = 1/ε | 13.538 | 9.762 |
| Gap from the line | 13.508 | 9.762 |
| Direct error, ε + 10% | −0.4375 | −0.0681 |
| Formula error, ε + 10% | −0.4303 | −0.0681 |

The last four rows use ε = 1.9 for the cluster and ε = 12 for silane. The unrelaxed slope is the difference of ⟨V_x − v_x⟩ between the two frontier orbitals, evaluated with PBE orbitals. The equality of the two-point slopes to the printed digits is not required by the derivation, and no conclusion is drawn from it.

In the cluster the direct gap lies 0.030 eV above the line, so c ≈ 0.030/0.145 = 0.21 eV. Between ε = 1.9 and ε = 2.09 the mean α is about 0.50. The local slope there exceeds S by 0.21 × 0.75 = 0.16 eV, or 1.7 percent. This accounts for the difference between the last two cluster entries. If crystalline LiF had the same c, curvature would change its ten percent error by only about 0.01 eV.

The unrelaxed slope of the cluster is about 1 eV above its two-point slope. Explicit exchange thus accounts for the size of the slope, while relaxation reduces it by about ten percent. Curvature acts the other way, but it raises the two-point slope by only c/4 ≈ 0.05 eV. In silane the net effect on the slope is not visible at the printed precision in this basis.

Going to the larger def2-TZVP basis shifts the PBE gaps by +0.34 eV in the cluster and −0.34 eV in silane. The slopes change less, by −0.11 eV and −0.26 eV, which is one and three percent. Neither basis contains diffuse functions, however, and the lowest empty orbital of silane needs them. In the aug-cc-pVDZ basis the PBE gap of silane falls to about 8.0 eV and its slope to about 7.2 eV, twenty percent below the table. Its gap at α = 1/12 still lies within 0.01 eV of the straight line. One more diffuse s and p function on silicon lowers the slope by a further 0.3 eV and raises the deviation from the line to 0.012 eV, so the slope is not yet converged. Both the gaps and the slopes in the table are therefore results for the stated basis; for silane, the near linearity survives the change. Diffuse functions were not tried in the cluster, so its slope and curvature are not shown to be converged either. A finer integration grid lowers the cluster gaps by about 0.02 eV but changes their slope by only 0.01 eV.

The cluster slope of 9.0 eV is lower than the rough crystal slope of 12 eV. If the lower value applied to the crystal, the first-order LiF error would be 0.10 × 9.0/1.9 = 0.47 eV, still about twelve times the silicon error.

**Solution (d): recalculating ε from the hybrid gap**

So far ε has been an external number. If it is recalculated from the hybrid's bands, a smaller gap makes the solid more polarizable. This raises ε, lowers α and reduces the gap again. The Penn model gives an estimate of this feedback:

ε = 1 + (ħω_p/E_P)²,

ω_p² = 4πne²/m.

Here n is the density of valence electrons and E_P is an average gap between occupied and empty states, not the band gap itself. Suppose the dielectric calculation carries a fractional error δ, so that its result is (1 + δ) times the Penn value. Suppose also that the hybrid shifts all empty states rigidly relative to the occupied ones, so that dE_P = dE.

With u = (ħω_p/E_P)², we have du = −2u dE/E_P. The logarithmic change of 1 + u is then

du/(1 + u) = −2[u/(1 + u)] dE/E_P = −2(1 − 1/ε) dE/E_P,

because u = ε − 1. The total fractional change of ε is this term plus δ. Inserting it in dE = −(S/ε) dε/ε gives

dE = −(S/ε)[δ − 2(1 − 1/ε) dE/E_P].

Collecting the terms in dE,

dE = −(S/ε)δ/[1 − 2(1 − 1/ε)(S/ε)/E_P].

The denominator is below one, so the feedback amplifies the error. If it approached zero, the response would become very large and this first-order estimate would fail.

Both cubic cells contain 32 valence electrons, counting fluorine 2s and 2p in LiF. Rough lattice constants of 5.4 Å and 4.0 Å give ħω_p = 16.7 eV for silicon and 26.3 eV for LiF. Then

E_P(Si) = 16.7 eV/√11 = 5.0 eV,

E_P(LiF) = 26.3 eV/√0.9 = 27.7 eV.

The amplification factors are

Si: 1/[1 − 2 × 0.917 × 0.40/5.0] = 1.17,

LiF: 1/[1 − 2 × 0.474 × 6.3/27.7] = 1.28.

Solving the self-consistency condition numerically for δ = +0.10 gives gap changes of −0.042 eV in silicon and −0.72 eV in LiF. Without feedback they were −0.036 eV and −0.57 eV. The feedback therefore matters more than the curvature found in the cluster, but it leaves the contrast between the solids intact.

**Comparison with the real solids**

The measured gaps are roughly 1.1 eV for silicon and 14 eV for LiF, so the model values of 1.0 eV and 15 eV lie in the right region. This does not establish the accuracy of the hybrid, since the inputs are rough and lattice vibrations are omitted. In silicon, zero-point vibrations lower the gap by a few hundredths of an eV, which is comparable with the whole effect of a ten percent error in ε. Real screening also weakens at short distances, which a single global α cannot represent; the size of that error is not estimated here.

For LiF it is essential to use the electronic constant. The static constant, which includes the motion of the ions, is roughly 9. Putting it in the formula would give a gap of 9 + 12/9 = 10.3 eV, about 5 eV below the value obtained with ε = 1.9. That is a wrong choice of physical quantity, and its cost is far larger than that of a ten percent numerical error. The remaining printed values are in the numerical output.

Computed results

```
Rough inputs and gap errors
Si: PBE gap 0.6 eV, PBE0 gap 1.8 eV, epsilon 12.0
Si: alpha 0.083, slope S 4.8 eV, hybrid gap 1.00 eV
Si: S/epsilon 0.400 eV, first-order 10% error 0.040 eV
Si: epsilon +10% -0.036 eV, -10% +0.044 eV
Si: error as share of gap 4.0 %
LiF: PBE gap 9.0 eV, PBE0 gap 12.0 eV, epsilon 1.9
LiF: alpha 0.526, slope S 12.0 eV, hybrid gap 15.32 eV
LiF: S/epsilon 6.316 eV, first-order 10% error 0.632 eV
LiF: epsilon +10% -0.574 eV, -10% +0.702 eV
LiF: error as share of gap 4.1 %
LiF/Si slope factor 2.50, screening factor 6.32
LiF/Si error ratio in eV 15.8, in percent of gap 1.03
Ratio in eV with 10% input errors: 10.6 to 23.6
Ratio in percent with 10% input errors: 0.81 to 1.31
Feedback if epsilon follows the hybrid gap (Penn model)
Si: lattice constant 5.4 angstrom, plasma energy 16.7 eV
Si: Penn gap 5.0 eV, amplification 1.17, +10% gives -0.042 eV
LiF: lattice constant 4.0 angstrom, plasma energy 26.3 eV
LiF: Penn gap 27.7 eV, amplification 1.28, +10% gives -0.717 eV
Self-consistent PBE hybrids, def2-SVP basis
Li-F distance 2.00 angstrom, Si-H distance 1.50 angstrom
LiF cluster: gap 8.775 eV at alpha 0, 11.023 eV at 0.25
LiF cluster: slope 8.99 eV, unrelaxed exchange slope 10.02 eV
LiF cluster: alpha 0.526, direct gap 13.538 eV, line 13.508 eV
LiF cluster: +10% epsilon, direct -0.4375 eV, formula -0.4303 eV
LiF cluster: def2-TZVP shifts PBE gap +0.342 eV, slope -0.11 eV
SiH4: gap 9.013 eV at alpha 0, 11.261 eV at 0.25
SiH4: slope 8.99 eV, unrelaxed exchange slope 8.99 eV
SiH4: alpha 0.083, direct gap 9.762 eV, line 9.762 eV
SiH4: +10% epsilon, direct -0.0681 eV, formula -0.0681 eV
SiH4: def2-TZVP shifts PBE gap -0.342 eV, slope -0.26 eV
F-Li site potential difference 25.164 V, larger array shifts it +0.0000 V
```
